# Counting statistics of implanted ions in a nanometre-scale square: test program

```python
# RESULT UNDER TEST
# Ions land independently and uniformly with average dose Phi. A square of
# side L receives mu = Phi*L^2 ions on average, with relative standard
# deviation sqrt((1-p)/mu), where p = (square area)/(target area).
# For a square much smaller than the target this is 1/sqrt(mu).
# Phi = 1e13 ions/cm2 and L = 20 nm should give 40 ions and about 16 percent.
import math
import numpy as np
from scipy import constants as const
from scipy.stats import poisson

NM_TO_CM = 1e-7
dose = 1e13                 # ions/cm2
side = 20.0                 # nm
wafer_diameter = 30.0       # cm
wafer_area = math.pi * wafer_diameter**2 / 4
wafer_ions = round(dose * wafer_area)
square_area = (side * NM_TO_CM)**2
mu = dose * square_area
relative_sd = 1 / math.sqrt(mu)


def binomial_distribution(ions, p, largest):
    """Probabilities of 0..largest hits, built up by successive ratios."""
    prob = np.zeros(largest + 1)
    prob[0] = math.exp(ions * math.log1p(-p))
    for n in range(largest):
        prob[n + 1] = prob[n] * (ions - n) / (n + 1) * p / (1 - p)
    return prob


def moments(prob):
    n = np.arange(len(prob))
    mean = np.sum(n * prob)
    return mean, np.sum((n - mean)**2 * prob)


# Whole wafer: explicit sums over the distribution, for three square sizes
size_table = []
for length in (10.0, 20.0, 40.0):
    area = (length * NM_TO_CM)**2
    prob = binomial_distribution(wafer_ions, area / wafer_area, 600)
    mean, variance = moments(prob)
    assert abs(prob.sum() - 1) < 1e-9
    assert abs(mean / (dose * area) - 1) < 1e-9
    spread = math.sqrt(variance) / mean
    assert abs(spread * length * NM_TO_CM * math.sqrt(dose) - 1) < 1e-8
    size_table.append((length, mean, spread))
    if length == side:
        wafer_prob = prob
poisson_prob = poisson.pmf(np.arange(601), mu)
poisson_difference = np.max(np.abs(wafer_prob - poisson_prob))
assert poisson_difference < 1e-11
low = math.ceil(mu - math.sqrt(mu))
high = math.floor(mu + math.sqrt(mu))
within_one_sd = wafer_prob[low:high + 1].sum()
thirty_or_fewer = wafer_prob[:31].sum()

# Simulated landings on a small target, with the square at its centre
rng = np.random.default_rng(12345)
box = 80.0                  # nm, side of the small target
box_ions = round(dose * (box * NM_TO_CM)**2)
box_p = (side / box)**2
trials = 60000
scatter = 5.0               # nm, sideways scattering along each axis


def simulate(events, ions_per_event=1, sideways=0.0):
    counts = []
    lower, upper = (box - side) / 2, (box + side) / 2
    for _ in range(trials // 2000):
        inside = np.ones((2000, events), dtype=bool)
        for _axis in range(2):
            position = rng.random((2000, events)) * box
            if sideways > 0:
                position += sideways * rng.standard_normal((2000, events))
            inside &= (position >= lower) & (position < upper)
        counts.append(ions_per_event * inside.sum(axis=1))
    counts = np.concatenate(counts)
    return counts.mean(), counts.var(ddof=1)


single = simulate(box_ions)
scattered = simulate(box_ions, sideways=scatter)
paired = simulate(box_ions // 2, ions_per_event=2)
box_variance = mu * (1 - box_p)
# Tolerances are four standard errors of the sampled mean and variance
variance_tolerance = 4 * math.sqrt(2 / trials)
for sample, factor in ((single, 1), (scattered, 1), (paired, 2)):
    expected = factor * box_variance
    assert abs(sample[0] - mu) < 4 * math.sqrt(expected / trials)
    assert abs(sample[1] / expected - 1) < variance_tolerance
pair_relative_sd = math.sqrt(2 / mu)

# Squares whose sides and local dose vary: average the Poisson law over them
side_sd = 1.0               # nm, for each of the two side lengths
dose_sd = 0.01              # relative
nodes, weights = np.polynomial.hermite_e.hermegauss(7)
weights = weights / weights.sum()


def averaged_relative_sd(s, d):
    mixed = np.zeros(301)
    n = np.arange(301)
    for x, wx in zip(nodes, weights):
        for y, wy in zip(nodes, weights):
            for z, wz in zip(nodes, weights):
                local_mean = mu * (1 + s * x) * (1 + s * y) * (1 + d * z)
                mixed += wx * wy * wz * poisson.pmf(n, local_mean)
    mean, variance = moments(mixed)
    assert abs(mean / mu - 1) < 1e-9
    return math.sqrt(variance) / mean


varied = []
for s, d in ((0.0, dose_sd), (side_sd / side, 0.0), (side_sd / side, dose_sd)):
    summed = averaged_relative_sd(s, d)
    delta_squared = (1 + s**2)**2 * (1 + d**2) - 1
    assert abs(summed - math.sqrt(1 / mu + delta_squared)) < 1e-8
    varied.append(summed)

# Beam and charging estimates with rough typical values
energy_ev = 1e4
mass_u = 75.0
current = 1e-3              # A
beam_area = 10.0            # cm2
oxide_permittivity = 3.9    # relative, rough value for SiO2
e = const.e
flux = current / (e * beam_area)                      # ions/(cm2 s)
exposure = dose / flux                                # s
speed = math.sqrt(2 * energy_ev * e / (mass_u * const.atomic_mass))
arrival_interval = 1 / (flux * square_area)           # s
beam_separation = speed * arrival_interval            # m
repulsion_ev = e / (4 * math.pi * const.epsilon_0 * side * 1e-9)
charge_dose = e * dose * 1e6                          # uC/cm2
oxide_field = e * dose * 1e4 / (const.epsilon_0 * oxide_permittivity) / 1e8

assert abs(mu - 40) < 1e-9
assert round(100 * relative_sd) == 16

print(f"dose = {dose:.1e} ions/cm2; side = {side:.0f} nm")
print(f"square area = {square_area:.2e} cm2")
print(f"mean count = {mu:.2f} ions")
print(f"standard deviation = {math.sqrt(mu):.3f} ions")
print(f"relative standard deviation = {100*relative_sd:.2f} percent")
print(f"wafer diameter = {10*wafer_diameter:.0f} mm")
print(f"wafer area = {wafer_area:.1f} cm2")
print(f"ions on wafer = {wafer_ions:.3e}")
print(f"p for wafer = {square_area/wafer_area:.2e}")
print(f"computed binomial-Poisson difference, mostly rounding = {poisson_difference:.0e}")
print(f"P({low} to {high} ions) = {100*within_one_sd:.1f} percent")
print(f"P(30 ions or fewer) = {100*thirty_or_fewer:.2f} percent")
for length, mean, spread in size_table:
    print(f"side {length:.0f} nm: mean {mean:.1f} ions, "
          f"relative sd {100*spread:.1f} percent")
print(f"simulation: target side {box:.0f} nm, {box_ions} ions")
print(f"simulation: p = {box_p:.4f}, {trials} trials")
print(f"predicted variance, single ions = {box_variance:.2f} ions^2")
print(f"single ions: mean {single[0]:.2f} ions, var {single[1]:.2f} ions^2")
print(f"sideways scattering = {scatter:.0f} nm per axis")
print(f"scattered: mean {scattered[0]:.2f} ions, "
      f"var {scattered[1]:.2f} ions^2")
print(f"predicted variance, pairs = {2*box_variance:.2f} ions^2")
print(f"pairs: mean {paired[0]:.2f} ions, var {paired[1]:.2f} ions^2")
print(f"relative sd for pairs on wafer = {100*pair_relative_sd:.1f} percent")
print(f"assumed dose spread = {100*dose_sd:.1f} percent")
print(f"assumed spread of each side = {side_sd:.1f} nm")
print(f"relative sd with dose spread = {100*varied[0]:.2f} percent")
print(f"relative sd with side spread = {100*varied[1]:.2f} percent")
print(f"relative sd with both = {100*varied[2]:.2f} percent")
print(f"beam energy = {energy_ev/1e3:.0f} keV; ion mass = {mass_u:.0f} u")
print(f"current = {current*1e3:.0f} mA; beam area = {beam_area:.0f} cm2")
print(f"ion flux = {flux:.3e} ions/(cm2 s)")
print(f"exposure time = {exposure*1e3:.1f} ms")
print(f"mean interval between hits on square = {arrival_interval*1e3:.3f} ms")
print(f"ion speed = {speed:.3e} m/s")
print(f"beam distance between those ions = {beam_separation:.0f} m")
print(f"repulsion by one charge at 20 nm = {repulsion_ev:.3f} eV")
print(f"charge dose = {charge_dose:.3f} uC/cm2")
print(f"assumed relative permittivity of SiO2 = {oxide_permittivity:.1f}")
print(f"SiO2 field if all charge stayed = {oxide_field:.2f} MV/cm")
print("every check passed")
```

It prints:

```
dose = 1.0e+13 ions/cm2; side = 20 nm
square area = 4.00e-12 cm2
mean count = 40.00 ions
standard deviation = 6.325 ions
relative standard deviation = 15.81 percent
wafer diameter = 300 mm
wafer area = 706.9 cm2
ions on wafer = 7.069e+15
p for wafer = 5.66e-15
computed binomial-Poisson difference, mostly rounding = 2e-15
P(34 to 46 ions) = 69.6 percent
P(30 ions or fewer) = 6.17 percent
side 10 nm: mean 10.0 ions, relative sd 31.6 percent
side 20 nm: mean 40.0 ions, relative sd 15.8 percent
side 40 nm: mean 160.0 ions, relative sd 7.9 percent
simulation: target side 80 nm, 640 ions
simulation: p = 0.0625, 60000 trials
predicted variance, single ions = 37.50 ions^2
single ions: mean 40.00 ions, var 37.35 ions^2
sideways scattering = 5 nm per axis
scattered: mean 39.98 ions, var 37.08 ions^2
predicted variance, pairs = 75.00 ions^2
pairs: mean 40.02 ions, var 74.77 ions^2
relative sd for pairs on wafer = 22.4 percent
assumed dose spread = 1.0 percent
assumed spread of each side = 1.0 nm
relative sd with dose spread = 15.84 percent
relative sd with side spread = 17.32 percent
relative sd with both = 17.35 percent
beam energy = 10 keV; ion mass = 75 u
current = 1 mA; beam area = 10 cm2
ion flux = 6.242e+14 ions/(cm2 s)
exposure time = 16.0 ms
mean interval between hits on square = 0.401 ms
ion speed = 1.604e+05 m/s
beam distance between those ions = 64 m
repulsion by one charge at 20 nm = 0.072 eV
charge dose = 1.602 uC/cm2
assumed relative permittivity of SiO2 = 3.9
SiO2 field if all charge stayed = 4.64 MV/cm
every check passed
```
